# Atomic constants in PAW core-level shifts and absolute binding energies: a numerical check

```python
"""
Result under test: a frozen-core (PAW-type) energy E_code omits a constant K
for each atom, K = core kinetic + core-nucleus + core Hartree energy.
 * O 1s final-state shifts between sites need E_code only.
 * Absolute binding energies need K(hole) - K(ground), which equals
   [all-electron atomic difference] - [E_code atomic difference].
Reference: relaxed all-electron calculations with and without a 1s hole.
Symbols: dm = density matrix, q = nuclear charge minus core electrons,
"hole" = oxygen with one 1s electron. Internal unit: hartree and bohr.
Tail energy = true electrostatic energy between cores minus q*q/distance.
Level: non-relativistic spin-averaged LDA, uncontracted def2-SVP basis.
"""
import copy
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import erf
from pyscf import gto, dft, scf as pyscf_scf, lib, ao2mo

EV = constants.physical_constants['Hartree energy in eV'][0]
BOHR = constants.physical_constants['Bohr radius'][0] * 1e10


class System:
    """Integrals, grid and density functional for a set of atoms."""

    def __init__(self, atoms):
        self.mol = gto.M(atom=atoms, basis='unc-def2-svp', verbose=0)
        m = self.mol
        self.n = m.nao_nr()
        self.S = m.intor('int1e_ovlp')
        self.attraction = m.intor('int1e_nuc')
        self.h = m.intor('int1e_kin') + self.attraction
        self.eri = ao2mo.restore(4, m.intor('int2e', aosym='s8'), self.n)
        grid = dft.gen_grid.Grids(m)
        grid.atom_grid = (60, 194)
        grid.build()
        self.w = grid.weights
        self.ao = np.ascontiguousarray(dft.numint.eval_ao(m, grid.coords))
        self.Z = np.array(m.atom_charges(), dtype=float)
        # atomic runs feed small energy differences, so they are tighter
        self.tol = 1e-6 if len(self.Z) == 1 else 1e-5

    def coulomb(self, dm):
        packed = lib.pack_tril(2 * dm - np.diag(np.diag(dm)))
        return lib.unpack_tril(self.eri @ packed)

    def xc(self, dm):
        rho = np.einsum('pi,pi->p', self.ao @ dm, self.ao)
        exc, vxc = dft.libxc.eval_xc('lda,vwn', rho, 0, deriv=1)[:2]
        v = np.ravel(vxc[0])
        matrix = self.ao.T @ (self.ao * (self.w * v)[:, None])
        return np.sum(self.w * rho * np.ravel(exc)), matrix

    def point_charges(self, q):
        x = self.mol.atom_coords()
        return sum(q[a] * q[b] / np.linalg.norm(x[a] - x[b])
                   for a in range(len(q)) for b in range(a))


def extrapolate(focks, errors):
    k = len(focks)
    G = np.array([[np.sum(a * b) for b in errors] for a in errors])
    A = -np.ones((k + 1, k + 1))
    A[:k, :k] = G / G.max()
    A[k, k] = 0
    rhs = np.zeros(k + 1)
    rhs[k] = -1
    c = np.linalg.lstsq(A, rhs, rcond=None)[0][:k]
    return sum(x * f for x, f in zip(c, focks))


def solve(s, start, occupy, core=None):
    """Self-consistent energy; without a core it is the all-electron energy.
    With a core, the constant K of each core is left out; the
    exchange-correlation energy of the core density is kept."""
    if core is None:
        core = dict(orbs=np.zeros((s.n, 0)), dm=np.zeros((s.n, s.n)), q=s.Z)
    val, vec = eigh(s.S)
    root = (vec * np.sqrt(val)) @ vec.T
    B = (vec / np.sqrt(val)) @ vec.T
    ncore = core['orbs'].shape[1]
    if ncore:
        Q = np.linalg.qr(root @ core['orbs'], mode='complete')[0]
        B = B @ Q[:, ncore:]
    J_core = s.coulomb(core['dm'])
    dm, focks, errors = start, [], []
    for cycle in range(80):
        J = s.coulomb(dm) + J_core
        exc, vxc = s.xc(dm + core['dm'])
        F = B.T @ (s.h + J + vxc) @ B
        P = B.T @ s.S @ dm @ s.S @ B
        error = F @ P - P @ F
        size = abs(error).max()
        if cycle and size < s.tol:
            energy = (np.sum(dm * (s.h + 0.5 * (J + J_core))) + exc
                      + s.point_charges(core['q']))
            e, U = eigh(F)
            return dict(E=energy, dm=dm, e=e, C=B @ U)
        focks, errors = (focks + [F])[-8:], (errors + [error])[-8:]
        mixed = extrapolate(focks, errors)
        if size > 0.05:  # steadies the first cycles only
            mixed = mixed + 0.2 * (np.eye(len(P)) - P / 2)
        C = B @ eigh(mixed)[1]
        dm = (C * occupy(C)) @ C.T
    raise RuntimeError('no self-consistency')


def filled(occ):
    return lambda C: np.pad(np.array(occ, float), (0, C.shape[1] - len(occ)))


def filled_with_hole(projector, pairs):
    """One electron in the orbital most like the given one, pairs in the
    lowest of the other orbitals."""
    def occupy(C):
        k = int(np.argmax(abs(projector @ C)))
        occ = np.zeros(C.shape[1])
        occ[[j for j in range(C.shape[1]) if j != k][:pairs]] = 2
        occ[k] = 1
        return occ
    return occupy


def make_dataset(s, core_occ, valence_occ):
    """Atomic all-electron solution, its frozen core and its constant K."""
    start = np.array(pyscf_scf.hf.init_guess_by_minao(s.mol))
    full = solve(s, start, filled(core_occ + valence_occ))
    orbs = full['C'][:, :len(core_occ)]
    dm = (orbs * np.array(core_occ, float)) @ orbs.T
    core = dict(orbs=orbs, dm=dm, q=s.Z - sum(core_occ))
    K = np.sum(dm * (s.h + 0.5 * s.coulomb(dm)))
    code = solve(s, full['dm'] - dm, filled(valence_occ), core)
    return dict(E=full['E'], K=K, core=core, code=code['E'],
                dm_all=full['dm'], dm_val=code['dm'])


# ---- datasets from spherical atoms
oxygen, silicon = System('O 0 0 0'), System('Si 0 0 0')
p4 = [2] + [4 / 3] * 3
O = make_dataset(oxygen, [2], p4)
H = make_dataset(oxygen, [1], p4)          # core-hole dataset
Si = make_dataset(silicon, [2] * 5, [2] + [2 / 3] * 3)
for d in (O, H, Si):
    assert abs(d['E'] - d['code'] - d['K']) < 1e-6
atom_AE = H['E'] - O['E']
atom_code = H['code'] - O['code']
dK = atom_AE - atom_code

# ---- atomic all-electron term from 1s eigenvalues instead of energies
nodes, weights = np.polynomial.legendre.leggauss(3)
integral = 0.0
for x, wt in zip(nodes, weights):
    r = solve(oxygen, O['dm_all'], filled([1.5 + x / 2] + p4))
    integral -= 0.5 * wt * r['e'][0]
assert abs(integral - atom_AE) < 1e-4


# ---- frozen-core error in an atom that differs from the dataset's atom
def frozen_error(d, core_occ, change=0.0, strength=0.0):
    """change: electrons added to 2p; strength: relative increase of the
    nuclear attraction, used as a weak outside potential. Also returns the
    weight of the frozen 1s orbital outside the relaxed occupied space."""
    s = copy.copy(oxygen)
    W = strength * oxygen.attraction
    s.h = oxygen.h + W
    occ = [2] + [(4 + change) / 3] * 3
    full = solve(s, d['dm_all'], filled(core_occ + occ))
    part = solve(s, d['dm_val'], filled(occ), d['core'])
    overlap = d['core']['orbs'][:, 0] @ s.S @ full['C'][:, :5]
    frozen_total = part['E'] + d['K'] + np.sum(d['core']['dm'] * W)
    return frozen_total - full['E'], 1 - np.sum(overlap**2)


weak, double = 0.002, 0.004
weak_O, double_O = [frozen_error(O, [2], strength=x)[0]
                    for x in (weak, double)]
weak_H, double_H = [frozen_error(H, [1], strength=x)[0]
                    for x in (weak, double)]
assert weak_O > 0 and double_O > 0
assert 3.7 < double_O / weak_O < 4.3
assert 3.7 < double_H / weak_H < 4.3

(err_half, out_half), (err_one, out_one) = [
    frozen_error(O, [2], change=x) for x in (-0.5, -1.0)]
hole_half, hole_one = [frozen_error(H, [1], change=x)[0] for x in (0.5, 1.0)]
assert err_half > 0 and err_one > 0
assert max(err_half, err_one, abs(hole_half), abs(hole_one)) * EV < 0.2


# ---- PAW smoothing of a core charge: interactions with the surroundings
def smoothing_defect(n_core, d, R):
    """True minus smoothed-plus-one-centre interaction energy of an oxygen
    nucleus and core with a valence cloud at distance d and an ion at R."""
    Z, ion, cloud = 8.0, 4.0, -6.0
    a, tight, soft, radius = 0.5, 60.0, 8.0, 1.7
    q = Z - n_core

    def pair(p, r):
        return erf(np.sqrt(p) * r) / r

    def joint(p):
        return p * a / (p + a)

    true = (ion * (Z / R - n_core * pair(tight, R))
            + cloud * (Z * pair(a, d) - n_core * pair(joint(tight), d)))
    smooth = ion * q * pair(soft, R) + cloud * q * pair(joint(soft), d)

    def one_centre(r):
        density = (cloud * (a / np.pi)**1.5 * np.exp(-a * (r * r + d * d))
                   * np.sinh(2 * a * r * d) / (2 * a * r * d))
        dv = Z / r - n_core * pair(tight, r) - q * pair(soft, r)
        return 4 * np.pi * r * r * density * dv

    inside = quad(one_centre, 1e-10, radius, epsabs=1e-11, limit=200)[0]
    return true - smooth - inside, inside


smoothing = [smoothing_defect(nc, d, R) for nc in (2, 1)
             for d, R in ((0.4, 2.8), (1.3, 3.2), (2.5, 5.0))]
worst_smoothing = max(abs(x[0]) for x in smoothing)
assert worst_smoothing < 1e-6
assert min(abs(x[1]) for x in smoothing) > 1e-3

# ---- molecule O(A)-Si-O(B) with unequal bonds
bond_A, bond_B = 1.50, 1.70
mol = System(f'O 0 0 {-bond_A}; Si 0 0 0; O 0 0 {bond_B}')
slices = [slice(*row[2:4]) for row in mol.mol.aoslice_by_atom()]
positions = mol.mol.atom_coords()
inverse_distance = []
for point in positions:
    with mol.mol.with_rinv_origin(point):
        inverse_distance.append(mol.mol.intor('int1e_rinv'))


def blocks(matrices):
    out = np.zeros((mol.n, mol.n))
    for sl, matrix in zip(slices, matrices):
        out[sl, sl] = matrix
    return out


def tail_energies(parts):
    """Tail energy of each pair of atoms, from nuclei and core densities."""
    cores = []
    for sl, d in zip(slices, parts):
        c = np.zeros((mol.n, mol.n))
        c[sl, sl] = d['core']['dm']
        cores.append(c)
    q = [d['core']['q'][0] for d in parts]
    result = {}
    for a, b in ((0, 1), (1, 2), (0, 2)):
        R = np.linalg.norm(positions[a] - positions[b])
        result[a, b] = ((mol.Z[a] * mol.Z[b] - q[a] * q[b]) / R
                        - mol.Z[b] * np.sum(cores[a] * inverse_distance[b])
                        - mol.Z[a] * np.sum(cores[b] * inverse_distance[a])
                        + np.sum(cores[a] * mol.coulomb(cores[b])))
    return result


def code_energy(parts):
    columns = []
    for sl, d in zip(slices, parts):
        c = np.zeros((mol.n, d['core']['orbs'].shape[1]))
        c[sl] = d['core']['orbs']
        columns.append(c)
    core = dict(orbs=np.hstack(columns),
                dm=blocks([d['core']['dm'] for d in parts]),
                q=np.array([d['core']['q'][0] for d in parts]))
    r = solve(mol, blocks([d['dm_val'] for d in parts]), filled([2] * 8), core)
    # same density in the complete energy expression, real core charges
    dm = r['dm'] + core['dm']
    complete = (np.sum(dm * (mol.h + 0.5 * mol.coulomb(dm)))
                + mol.xc(dm)[0] + mol.point_charges(mol.Z))
    defect = complete - r['E'] - sum(d['K'] for d in parts)
    return r['E'], defect, r['e'][8] - r['e'][7], mol.point_charges(core['q'])


def all_electron_hole(site):
    parts = [O, Si, O]
    parts[site] = H
    orbital = np.zeros(mol.n)
    orbital[slices[site]] = H['core']['orbs'][:, 0]
    return solve(mol, blocks([d['dm_all'] for d in parts]),
                 filled_with_hole(orbital @ mol.S, 14))['E']


cases = ([O, Si, O], [H, Si, O], [O, Si, H])
code_0, defect_0, gap_0, ions_0 = code_energy(cases[0])
code_A, defect_A, gap_A, ions_A = code_energy(cases[1])
code_B, defect_B, gap_B, ions_B = code_energy(cases[2])
defects = np.array([defect_0, defect_A, defect_B])
tails = [tail_energies(parts) for parts in cases]
unexplained = max(abs(defects - [sum(t.values()) for t in tails]))
worst_defect = max(abs(defects))
tail_A, tail_B = tails[0][0, 1], tails[0][1, 2]
tail_bind_A = (defect_A - defect_0) * EV
tail_bind_B = (defect_B - defect_0) * EV
tail_shift = (defect_A - defect_B) * EV
assert unexplained < 1e-7
assert abs(tail_B) < abs(tail_A)
assert max(abs(tail_bind_A), abs(tail_bind_B), abs(tail_shift)) < 0.02
assert worst_defect < 2e-3  # core tails overlap slightly, by an amount that depends on the basis

full_0 = solve(mol, blocks([d['dm_all'] for d in (O, Si, O)]),
               filled([2] * 15))['E']
full_A, full_B = all_electron_hole(0), all_electron_hole(2)

shift_code = (code_A - code_B) * EV
shift_full = (full_A - full_B) * EV
bind_code = [(x - code_0 + dK) * EV for x in (code_A, code_B)]
bind_full = [(x - full_0) * EV for x in (full_A, full_B)]
assert abs(shift_code - shift_full) < 0.1
assert max(abs(a - b) for a, b in zip(bind_code, bind_full)) < 0.3


def show(label, value, unit, digits=4):
    print(f'{label}: {value:.{digits}f} {unit}')


show('bond Si-O(A)', bond_A, 'angstrom', 2)
show('bond Si-O(B)', bond_B, 'angstrom', 2)
show('bond Si-O(A)', bond_A / BOHR, 'bohr')
show('bond Si-O(B)', bond_B / BOHR, 'bohr')
show('hartree', EV, 'eV', 6)
print('-- oxygen atom, valence 2s2 2p4')
show('all-electron energy, 1s2', O['E'], 'hartree', 5)
show('all-electron energy, 1s1', H['E'], 'hartree', 5)
show('code energy, 1s2', O['code'], 'hartree', 5)
show('code energy, 1s1', H['code'], 'hartree', 5)
show('K ground, direct core formula', O['K'], 'hartree', 5)
show('K hole, direct core formula', H['K'], 'hartree', 5)
show('all-electron atomic difference', atom_AE * EV, 'eV', 3)
show('same from 1s eigenvalue integral', integral * EV, 'eV', 3)
show('code atomic difference', atom_code * EV, 'eV', 3)
show('K hole minus K ground', dK * EV, 'eV', 3)
print('-- frozen-core error in the atom')
print(f'weak potential, parts of nuclear attraction: {weak}, {double}')
show('1s2 dataset, weaker potential', weak_O * EV * 1e3, 'meV')
show('1s2 dataset, doubled potential', double_O * EV * 1e3, 'meV')
show('1s2 dataset, ratio', double_O / weak_O, '(no unit)', 3)
show('1s1 dataset, weaker potential', weak_H * EV * 1e3, 'meV')
show('1s1 dataset, doubled potential', double_H * EV * 1e3, 'meV')
show('1s1 dataset, ratio', double_H / weak_H, '(no unit)', 3)
show('1s2 dataset, 0.5 electron removed', err_half * EV * 1e3, 'meV')
show('1s2 dataset, 1.0 electron removed', err_one * EV * 1e3, 'meV')
print(f'1s weight outside relaxed space, 0.5 removed: {out_half:.2e}')
print(f'1s weight outside relaxed space, 1.0 removed: {out_one:.2e}')
show('1s1 dataset, 0.5 electron added', hole_half * EV * 1e3, 'meV')
show('1s1 dataset, 1.0 electron added', hole_one * EV * 1e3, 'meV')
print('-- SiO2 molecule')
show('code energy, no hole', code_0, 'hartree', 5)
show('code energy, hole at A', code_A, 'hartree', 5)
show('code energy, hole at B', code_B, 'hartree', 5)
show('all-electron energy, no hole', full_0, 'hartree', 5)
show('all-electron energy, hole at A', full_A, 'hartree', 5)
show('all-electron energy, hole at B', full_B, 'hartree', 5)
show('code difference A, no constant', (code_A - code_0) * EV, 'eV', 3)
show('code difference B, no constant', (code_B - code_0) * EV, 'eV', 3)
show('atom-referenced difference A',
     (code_A - code_0 - atom_code) * EV, 'eV', 3)
show('atom-referenced difference B',
     (code_B - code_0 - atom_code) * EV, 'eV', 3)
show('binding energy A, code + constant', bind_code[0], 'eV', 3)
show('binding energy A, all-electron', bind_full[0], 'eV', 3)
show('binding energy B, code + constant', bind_code[1], 'eV', 3)
show('binding energy B, all-electron', bind_full[1], 'eV', 3)
show('shift A minus B, code only', shift_code, 'eV')
show('shift A minus B, all-electron', shift_full, 'eV')
show('ion-ion part of shift A minus B', (ions_A - ions_B) * EV, 'eV', 3)
show('valence gap, no hole', gap_0 * EV, 'eV', 2)
show('valence gap, hole at A', gap_A * EV, 'eV', 2)
show('valence gap, hole at B', gap_B * EV, 'eV', 2)
show('core-tail energy, Si-O(A), no hole', tail_A * EV * 1e3, 'meV')
show('core-tail energy, Si-O(B), no hole', tail_B * EV * 1e3, 'meV')
show('core-tail part of binding energy A', tail_bind_A * 1e3, 'meV')
show('core-tail part of shift A minus B', tail_shift * 1e3, 'meV')
print(f'largest total core-tail energy: {worst_defect:.1e} hartree')
print(f'largest smoothing defect, model: {worst_smoothing:.1e} hartree')
print('done: every assertion held')
```

It prints:

```
bond Si-O(A): 1.50 angstrom
bond Si-O(B): 1.70 angstrom
bond Si-O(A): 2.8346 bohr
bond Si-O(B): 3.2125 bohr
hartree: 27.211386 eV
-- oxygen atom, valence 2s2 2p4
all-electron energy, 1s2: -74.41637 hartree
all-electron energy, 1s1: -54.17658 hartree
code energy, 1s2: -20.04175 hartree
code energy, 1s1: -24.64047 hartree
K ground, direct core formula: -54.37462 hartree
K hole, direct core formula: -29.53611 hartree
all-electron atomic difference: 550.753 eV
same from 1s eigenvalue integral: 550.753 eV
code atomic difference: -125.138 eV
K hole minus K ground: 675.890 eV
-- frozen-core error in the atom
weak potential, parts of nuclear attraction: 0.002, 0.004
1s2 dataset, weaker potential: 5.8109 meV
1s2 dataset, doubled potential: 23.2242 meV
1s2 dataset, ratio: 3.997 (no unit)
1s1 dataset, weaker potential: 2.4597 meV
1s1 dataset, doubled potential: 9.8208 meV
1s1 dataset, ratio: 3.993 (no unit)
1s2 dataset, 0.5 electron removed: 0.0100 meV
1s2 dataset, 1.0 electron removed: 0.0619 meV
1s weight outside relaxed space, 0.5 removed: 7.56e-09
1s weight outside relaxed space, 1.0 removed: 4.65e-08
1s1 dataset, 0.5 electron added: -0.0006 meV
1s1 dataset, 1.0 electron added: -0.0001 meV
-- SiO2 molecule
code energy, no hole: -62.80129 hartree
code energy, hole at A: -67.68953 hartree
code energy, hole at B: -67.70347 hartree
all-electron energy, no hole: -437.61222 hartree
all-electron energy, hole at A: -417.66130 hartree
all-electron energy, hole at B: -417.67534 hartree
code difference A, no constant: -133.016 eV
code difference B, no constant: -133.395 eV
atom-referenced difference A: -7.878 eV
atom-referenced difference B: -8.257 eV
binding energy A, code + constant: 542.875 eV
binding energy A, all-electron: 542.892 eV
binding energy B, code + constant: 542.495 eV
binding energy B, all-electron: 542.510 eV
shift A minus B, code only: 0.3794 eV
shift A minus B, all-electron: 0.3818 eV
ion-ion part of shift A minus B: 4.518 eV
valence gap, no hole: 3.03 eV
valence gap, hole at A: 2.24 eV
valence gap, hole at B: 3.12 eV
core-tail energy, Si-O(A), no hole: 4.6550 meV
core-tail energy, Si-O(B), no hole: 2.8804 meV
core-tail part of binding energy A: 0.8334 meV
core-tail part of shift A minus B: 0.3362 meV
largest total core-tail energy: 3.1e-04 hartree
largest smoothing defect, model: 4.8e-12 hartree
done: every assertion held
```
